# Mark-Helfrich Space-Charge Current in an Insulator with Exponential Traps: test program

```python
"""Mark-Helfrich law for space-charge-limited current with exponential traps.
Result under test (SI units):
 J = e mu Nc [eps l/(e H G (l+1))]^l [(2l+1)/(l+1)]^(l+1) V^(l+1)/d^(2l+1)
 G = (pi/l)/sin(pi/l), l = Tt/T > 1
J current density, V voltage, d thickness, mu band mobility, Nc effective
band density, H total trap density, Tt trap temperature, eps permittivity.
theta = n/Nc is the reduced free density; phi = -kT ln(theta) is the depth of
the quasi-Fermi level below the band edge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import hyp2f1

e, kB = const.e, const.k
T, Tt = 300.0, 1500.0
l0 = Tt / T
d0, V0 = 100e-9, 10.0
eps_r = 20.0
eps = eps_r * const.epsilon_0
H = 3e25            # m^-3
Nc = 1e25           # m^-3 at 300 K
mu = 1e-4           # m^2/(V s)
VT = kB * T / e     # thermal voltage


def stat_factor(l):
    return (np.pi / l) / np.sin(np.pi / l)


def mark_helfrich(V, d, l, band_density=Nc, G=None):
    G = stat_factor(l) if G is None else G
    return (e * mu * band_density * (eps * l / (e * H * G * (l + 1)))**l
            * ((2*l + 1) / (l + 1))**(l + 1) * V**(l + 1) / d**(2*l + 1))


# ---- trap occupation from its definition, integrated over energy ----
def occupied_fraction(theta, l):
    width = l * VT                     # trap energy width in eV
    phi = -VT * np.log(theta)

    def integrand(depth):
        return (np.exp(-depth / width) / width
                / (1 + np.exp((phi - depth) / VT)))
    parts = [0.0, phi, phi + 10 * width, phi + 45 * width]
    return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-10, limit=300)[0]
               for a, b in zip(parts[:-1], parts[1:]))


for l in (1.5, 2.0, 3.5, 5.0):
    for theta in (1e-4, 1e-7):
        direct = occupied_fraction(theta, l)
        law = stat_factor(l) * theta**(1/l) - theta / (l - 1)
        assert abs(direct / law - 1) < 1e-6
        special = hyp2f1(1, 1/l, 1 + 1/l, -1/theta)
        assert abs(direct / special - 1) < 1e-7
# below l = 1 the trapped density is proportional to the free density,
# provided theta**(1/l - 1) << 1
assert abs(occupied_fraction(1e-8, 0.6) / (1e-8 / 0.4) - 1) < 1e-3

# ---- drift problem with full trap statistics and free charge ----
ratio_grid = np.geomspace(1e-12, 1, 4001)   # field / anode field
log_grid = np.log(ratio_grid)


def full_drift(V, d, l):
    """Return current density and anode field, without the power law."""
    def moments(log_theta):
        theta = np.exp(log_theta) / ratio_grid
        charge = e * (H * hyp2f1(1, 1/l, 1 + 1/l, -1/theta) + Nc * theta)
        weight = ratio_grid / charge
        return (trapezoid(weight, log_grid),
                trapezoid(weight * ratio_grid, log_grid))

    def mismatch(log_theta):
        m0, m1 = moments(log_theta)
        return np.log(d**2 * m1 / (eps * m0**2) / V)
    root = brentq(mismatch, np.log(1e-25), np.log(1e6), xtol=1e-11)
    m0, _ = moments(root)
    J = d * e * mu * Nc * np.exp(root) / (eps * m0)
    return J, J / (e * mu * Nc * np.exp(root))


def local_exponents(V, d, l):
    q = 1.02
    span = 2 * np.log(q)
    mv = np.log(full_drift(V*q, d, l)[0] / full_drift(V/q, d, l)[0]) / span
    md = -np.log(full_drift(V, d*q, l)[0] / full_drift(V, d/q, l)[0]) / span
    return mv, md


for l in (2.0, 3.5, 5.0):
    J_num, E_num = full_drift(0.3, d0, l)
    assert abs(J_num / mark_helfrich(0.3, d0, l) - 1) < 0.01
    assert abs(E_num / ((2*l + 1) / (l + 1) * 0.3 / d0) - 1) < 0.01
    mv, md = local_exponents(0.3, d0, l)
    assert abs(mv - (l + 1)) < 0.01 and abs(md - (2*l + 1)) < 0.02
mv_low, md_low = local_exponents(0.03, d0, 0.6)
assert abs(mv_low - 2) < 0.05 and abs(md_low - 3) < 0.1

V_fill = e * H * d0**2 / (2 * eps)
V_high = 1000 * V_fill
mott_gurney = 9 * eps * mu * V_high**2 / (8 * d0**3)
assert abs(full_drift(V_high, d0, l0)[0] / mott_gurney - 1) < 0.02

J0 = mark_helfrich(V0, d0, l0)
J_full, E_full = full_drift(V0, d0, l0)
assert abs(J_full / J0 - 1) < 1e-3
mv0, md0 = local_exponents(V0, d0, l0)

# ---- drift plus diffusion, integrated from the anode to the cathode ----
contact_theta = 0.1
load = e * H * d0**2 / (eps * VT) * stat_factor(l0)


def diffusive_voltage(J):
    """Quasi-Fermi drop in volts needed to carry J when diffusion acts."""
    j = J * d0 / (e * mu * Nc * VT)
    f_drift = ((l0 + 1) / l0 * load * j**(1/l0))**(l0 / (l0 + 1))

    def rhs(s, y):
        drop = j * np.exp(-y[0])
        return [drop - y[1], -load * np.exp(y[0] / l0), drop]

    def contact(s, y):
        return y[0] - np.log(contact_theta)
    contact.terminal = True

    def shoot(scale):
        f = scale * f_drift
        sol = solve_ivp(rhs, (0, 4), [np.log(j / f), f, 0.0],
                        method="LSODA", events=contact,
                        rtol=1e-7, atol=1e-8)
        assert len(sol.t_events[0]) == 1
        return sol.t_events[0][0], sol.y_events[0][0][2]
    best = brentq(lambda c: shoot(c)[0] - 1, 0.3, 1.5, xtol=1e-5)
    return VT * shoot(best)[1]


def diffusive_current(V):
    J = mark_helfrich(V, d0, l0)
    for _ in range(12):
        v = diffusive_voltage(J)
        if abs(v / V - 1) < 3e-4:
            return J
        J *= (V / v)**(l0 + 1)
    raise AssertionError("drift-diffusion current did not converge")


V_low = V0 / 4
V_same_current = diffusive_voltage(J0)
J_diff = diffusive_current(V0)
J_diff_low = diffusive_current(V_low)
gain = J_diff / J0
gain_low = J_diff_low / mark_helfrich(V_low, d0, l0)
assert abs(np.log(gain)) < abs(np.log(gain_low))
slope_diff = np.log(J_diff / J_diff_low) / np.log(V0 / V_low)

# ---- sizes of other neglected effects ----
E_anode = (2*l0 + 1) / (l0 + 1) * V0 / d0
theta_anode = J0 / (e * mu * Nc * E_anode)
phi_anode = -VT * np.log(theta_anode)
trapped_anode = H * stat_factor(l0) * theta_anode**(1/l0)
richardson = 4 * np.pi * const.m_e * kB**2 * e / const.h**3
barrier_limit = VT * np.log(richardson * T**2 / J0)
supply_1eV = richardson * T**2 * np.exp(-1.0 / VT)
eps_optical = 4.0
pf_lowering = np.sqrt(e * V0 / d0 / (np.pi * eps_optical * const.epsilon_0))
attempt_rate = 1e13
loc_length = 0.4e-9
levels = np.linspace(0, phi_anode, 2001)
spacing = (4*np.pi/3 * H * np.exp(-levels / (l0 * VT)))**(-1/3)


def log_hopping_ratio(a):
    """Log of low-field network-hopping over band conductivity, best level."""
    return np.max(np.log(attempt_rate / (VT * spacing * mu * Nc))
                  + levels / VT - 2 * spacing / a)


a_cross = brentq(log_hopping_ratio, 0.1e-9, 3e-9)
T_hot = 358.15
J_hot = mark_helfrich(V0, d0, Tt / T_hot, Nc * (T_hot / T)**1.5)
breakdown = 4.0     # MV/cm, rough

print(f"temperature T = {T:.0f} K")
print(f"trap temperature Tt = {Tt:.0f} K")
print(f"l = Tt/T = {l0:.2f}")
print(f"trap energy width k Tt = {l0*VT:.4f} eV")
print(f"thermal energy kT = {VT:.5f} eV")
print(f"thickness d = {d0*1e9:.0f} nm")
print(f"voltage V = {V0:.1f} V")
print(f"relative permittivity = {eps_r:.0f}")
print(f"trap density H = {H*1e-6:.1e} cm^-3")
print(f"band density Nc = {Nc*1e-6:.1e} cm^-3")
print(f"mobility = {mu*1e4:.1f} cm2/Vs")
print(f"statistics factor G = {stat_factor(l0):.4f}")
print(f"current factor G^-l = {stat_factor(l0)**(-l0):.3f}")
print(f"Mark-Helfrich current J = {J0*1e-4:.4f} A/cm2")
print(f"same with G = 1: {mark_helfrich(V0, d0, l0, G=1)*1e-4:.4f} A/cm2")
print(f"full-statistics drift current = {J_full*1e-4:.4f} A/cm2")
print(f"relative difference full/law - 1 (mostly mesh error) = {J_full/J0-1:.1e}")
print(f"numerical voltage exponent = {mv0:.4f}")
print(f"numerical inverse-thickness exponent = {md0:.4f}")
print(f"for l = 0.6: exponents {mv_low:.3f} and {md_low:.3f}")
print(f"mean field V/d = {V0/d0*1e-8:.3f} MV/cm")
print(f"anode field = {E_anode*1e-8:.3f} MV/cm")
print(f"anode field / rough breakdown field {breakdown:.0f} MV/cm = "
      f"{E_anode*1e-8/breakdown:.2f}")
print(f"stored charge = {eps*E_anode*100:.3f} uC/cm2")
print(f"reduced free density theta = n/Nc at anode = {theta_anode:.3e}")
print(f"free density at anode = {Nc*theta_anode*1e-6:.3e} cm^-3")
print(f"trapped density at anode = {trapped_anode*1e-6:.3e} cm^-3")
print(f"quasi-Fermi depth at anode = {phi_anode:.3f} eV")
print(f"trap-filled voltage = {V_fill:.1f} V")
print(f"cathode n/Nc in diffusion model = {contact_theta:.1f}")
print(f"voltage for same J with diffusion = {V_same_current:.2f} V")
print(f"current with diffusion at {V0:.1f} V = {J_diff*1e-4:.3f} A/cm2")
print(f"diffusion current factor at {V0:.1f} V = {gain:.2f}")
print(f"diffusion current factor at {V_low:.1f} V = {gain_low:.2f}")
print(f"mean voltage exponent with diffusion = {slope_diff:.2f}")
print(f"barrier whose thermionic supply equals J = {barrier_limit:.3f} eV")
print(f"thermionic supply over 1 eV = {supply_1eV*1e-4:.1e} A/cm2")
print(f"optical relative permittivity (rough) = {eps_optical:.0f}")
print(f"Poole-Frenkel lowering at V/d = {pf_lowering:.3f} eV")
print(f"hopping attempt rate (rough) = {attempt_rate:.0e} s^-1")
print(f"localization length (rough) = {loc_length*1e9:.2f} nm")
print(f"low-field hopping/band conductivity = "
      f"{np.exp(log_hopping_ratio(loc_length)):.1e}")
print(f"localization length for equality = {a_cross*1e9:.2f} nm")
print(f"Joule power J V = {J0*V0*1e-4:.2f} W/cm2")
print(f"l at {T_hot:.2f} K = {Tt/T_hot:.3f}")
print(f"current at {T_hot:.2f} K = {J_hot*1e-4:.2f} A/cm2")
print(f"current ratio hot/300 K = {J_hot/J0:.2f}")
print("verified")
```

Printed output:

```
temperature T = 300 K
trap temperature Tt = 1500 K
l = Tt/T = 5.00
trap energy width k Tt = 0.1293 eV
thermal energy kT = 0.02585 eV
thickness d = 100 nm
voltage V = 10.0 V
relative permittivity = 20
trap density H = 3.0e+19 cm^-3
band density Nc = 1.0e+19 cm^-3
mobility = 1.0 cm2/Vs
statistics factor G = 1.0690
current factor G^-l = 0.716
Mark-Helfrich current J = 1.1890 A/cm2
same with G = 1: 1.6595 A/cm2
full-statistics drift current = 1.1889 A/cm2
relative difference full/law - 1 (mostly mesh error) = -6.7e-05
numerical voltage exponent = 5.9999
numerical inverse-thickness exponent = 10.9999
for l = 0.6: exponents 2.002 and 3.005
mean field V/d = 1.000 MV/cm
anode field = 1.833 MV/cm
anode field / rough breakdown field 4 MV/cm = 0.46
stored charge = 3.247 uC/cm2
reduced free density theta = n/Nc at anode = 4.048e-07
free density at anode = 4.048e+12 cm^-3
trapped density at anode = 1.689e+18 cm^-3
quasi-Fermi depth at anode = 0.381 eV
trap-filled voltage = 135.7 V
cathode n/Nc in diffusion model = 0.1
voltage for same J with diffusion = 8.19 V
current with diffusion at 10.0 V = 3.382 A/cm2
diffusion current factor at 10.0 V = 2.84
diffusion current factor at 2.5 V = 11.47
mean voltage exponent with diffusion = 4.99
barrier whose thermionic supply equals J = 0.414 eV
thermionic supply over 1 eV = 1.7e-10 A/cm2
optical relative permittivity (rough) = 4
Poole-Frenkel lowering at V/d = 0.379 eV
hopping attempt rate (rough) = 1e+13 s^-1
localization length (rough) = 0.40 nm
low-field hopping/band conductivity = 1.8e-02
localization length for equality = 0.53 nm
Joule power J V = 11.89 W/cm2
l at 358.15 K = 4.188
current at 358.15 K = 12.19 A/cm2
current ratio hot/300 K = 10.25
verified
```
